# Sigmoidal oxygen uptake on hydrogen-terminated silicon does not prove autocatalysis: test program

```python
"""Result under test: independent silicon dimers that lose hydrogen (rate k1)
and then oxidise (rate k2) give a sigmoidal oxidised fraction theta(t), with
theta = k1*k2*t^2/2 at early time, without any autocatalysis.
H, B, theta: hydrogenated, bare and oxidised fractions of the surface dimers.
Feedback g means that oxide changes the hydrogen removal rate to k1*(1+g*theta).
Times are in seconds, rates in 1/s. Material parameters are rough values."""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import curve_fit
from scipy.spatial import cKDTree
from scipy.special import gammainc

# Inputs: rough typical values for monohydride Si(100) in dilute oxygen
temperature, gas_temperature = 700.0, 300.0       # K
pressure_torr = 1e-7
barrier_ev, prefactor = 2.5, 1e15                # hydrogen desorption
sticking = 0.02                                # O2 on bare dimers
lattice_nm = 0.543                             # one dimer occupies lattice^2
oxide_density = 2.2                            # g/cm^3, SiO2
kb_ev = const.k / const.e


def removal_rate(temp):
    return prefactor * np.exp(-barrier_ev / (kb_ev * temp))


k1 = removal_rate(temperature)
o2_mass = 31.998 * const.atomic_mass
flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * o2_mass * const.k * gas_temperature)       # 1/(m^2 s)
dimer_area = (lattice_nm * 1e-9) ** 2
k2 = sticking * flux * dimer_area
oxygen_density = 2 * oxide_density * 1e6 * const.N_A / 60.084   # 1/m^3
full_thickness_nm = 2 / dimer_area / oxygen_density * 1e9


def evolve(times, start=(1.0, 0.0, 0.0), removal=k1, capture=k2,
           feedback=0.0, direct=0.0, loss=0.0, extra=0.0):
    """Integrate H, B, theta and further oxygen uptake (in first layers)."""
    def rhs(_, y):
        h, b, c, d = y
        freed = removal * (1 + feedback * c) * h
        return [-freed - direct * h,
                freed - capture * b + loss * c,
                capture * b + direct * h - loss * c,
                extra * (c - d)]
    times = np.atleast_1d(np.asarray(times, float))
    sol = solve_ivp(rhs, (0, times[-1]), [*start, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y


def theta_two_step(t, a=k1, b=k2):
    return 1 - (b * np.exp(-a * t) - a * np.exp(-b * t)) / (b - a)


def inflection_coverage(r):
    return 1 - (1 + r) * r ** (-r / (r - 1))


# Closed solution against integration and against independent random dimers
times = np.array([10.0, 100.0, 300.0, 700.0, 1500.0, 4000.0])
reference = evolve(times)
assert np.allclose(reference[2], theta_two_step(times), atol=1e-9)
rng = np.random.default_rng(7)
n_sites = 400000
finish = rng.exponential(1 / k1, n_sites) + rng.exponential(1 / k2, n_sites)
for t in times[1:]:
    p = theta_two_step(t)
    assert abs(np.mean(finish < t) - p) < 5 * np.sqrt(p * (1 - p) / n_sites)
k_equal = evolve([800.0], removal=k2)[2, 0]
assert abs(k_equal - (1 - (1 + k2 * 800) * np.exp(-k2 * 800))) < 1e-9

# Quadratic onset, first correction and bounds
quadratic = k1 * k2 * times ** 2 / 2
lower = quadratic * (1 - (k1 + k2) * times / 3)
assert np.all(reference[2] <= quadratic) and np.all(reference[2] >= lower)
deviation = 1 - reference[2, 0] / quadratic[0]
assert abs(deviation / ((k1 + k2) * times[0] / 3) - 1) < 0.02

# Inflection from the numerical slope, for two different rate ratios
for rate in (k1, 10 * k2):
    grid = np.arange(0.0, 2001.0)
    cover = evolve(grid, removal=rate)[2]
    peak = np.argmax(np.gradient(cover, grid))
    predicted = np.log(rate / k2) / (rate - k2)
    assert abs(grid[peak] - predicted) < 2
    assert abs(cover[peak] - inflection_coverage(rate / k2)) < 3e-3
ratios = np.logspace(-3, 3, 60)
bound = 1 - 2 / np.e
assert np.all(inflection_coverage(ratios) < bound)
assert abs(inflection_coverage(1 + 1e-5) - bound) < 1e-5
t_star = np.log(k1 / k2) / (k1 - k2)
theta_star = inflection_coverage(k1 / k2)
rate_star = k2 * evolve([t_star])[1, 0]
lag = t_star - theta_star / rate_star

# Early rate looks like a function of the product coverage
early = evolve([1.0])
assert abs(k2 * early[1, 0] / np.sqrt(2 * k1 * k2 * early[2, 0]) - 1) < 0.005

# Three equal sequential steps, without feedback, inflect later
chain = np.diag([-1.0, -1.0, -1.0, 0.0]) + np.diag([1.0, 1.0, 1.0], -1)
chain_times = np.arange(0, 6, 0.01)
chain_states = np.array([expm(chain * t)[:, 0] for t in chain_times])
chain_peak = np.argmax(chain_states[:, 2])
three_step = chain_states[chain_peak, 3]
assert abs(three_step - gammainc(3, 2)) < 0.004 and three_step > bound


# Autocatalytic law fitted to the two-step curve (time unit 1000 s in the fit)
def theta_auto(t, k0, k):
    decay = np.exp(-(k0 + k) * t)
    return k0 * (1 - decay) / (k0 + k * decay)


fit_t = np.linspace(0, 5, 501)
data = theta_two_step(1000 * fit_t)
(k0_fit, k_fit), _ = curve_fit(theta_auto, fit_t, data, p0=(0.3, 1.0),
                              bounds=([1e-6, 0], [10, 20]))
fitted = theta_auto(fit_t, k0_fit, k_fit)
rms_auto = np.sqrt(np.mean((fitted - data) ** 2))
max_auto = np.max(np.abs(fitted - data))
(k_single,), _ = curve_fit(lambda t, k: 1 - np.exp(-k * t), fit_t, data, p0=[1])
rms_single = np.sqrt(np.mean((1 - np.exp(-k_single * fit_t) - data) ** 2))
assert rms_auto < 0.02 and rms_auto < 0.5 * rms_single
auto_ode = solve_ivp(lambda t, y: (k0_fit + k_fit * y) * (1 - y), (0, 5), [0.0],
                     t_eval=fit_t, rtol=1e-10, atol=1e-12).y[0]
assert np.allclose(auto_ode, fitted, atol=1e-7)
auto_inflection = (1 - k0_fit / k_fit) / 2
assert abs(auto_ode[np.argmax(np.gradient(auto_ode, fit_t))]
           - auto_inflection) < 0.01

# Real islands: random seeds, discs growing at constant edge speed
seeds = rng.random((20000, 2))
points = rng.random((100000, 2))
distance = cKDTree(seeds, boxsize=1).query(points)[0]
for exponent in (0.05, 0.5, 1.5):
    radius = np.sqrt(exponent / (np.pi * len(seeds)))
    assert abs(np.mean(distance < radius) - (1 - np.exp(-exponent))) < 0.01
x = np.linspace(0.001, 3, 3000)
island_curve = 1 - np.exp(-x ** 2)
island_inflection = island_curve[np.argmax(np.gradient(island_curve, x))]
assert abs(island_inflection - (1 - np.exp(-0.5))) < 0.002

# Feedback leaves the quadratic onset intact; pre-oxidation reveals it
t = 10.0
feedback_gain = evolve([t], feedback=1.0)[2, 0] - evolve([t])[2, 0]
assert abs(feedback_gain / (k1 ** 2 * k2 ** 2 * t ** 4 / 24) - 1) < 0.03
seed = 0.2
onset = {}
half_time = {}
scan = np.arange(0.0, 4001.0)
for g in (0.0, 1.0):
    for x0 in (0.0, seed):
        run = evolve(scan, start=(1 - x0, 0, x0), feedback=g)[2]
        share = (run - x0) / (1 - x0)
        onset[g, x0] = share[10]
        half_time[g, x0] = np.interp(0.5, share, scan)
    assert abs(onset[g, seed] / onset[g, 0.0] / (1 + g * seed) - 1) < 0.005
assert abs(half_time[0.0, seed] - half_time[0.0, 0.0]) < 0.01
assert half_time[1.0, seed] < half_time[1.0, 0.0] - 10

# Interrupt the oxygen while the hot sample continues to lose hydrogen
stop_time, pause = 300.0, 300.0
before = evolve([stop_time])[:, 0]
after = evolve([pause], start=before[:3], capture=0.0)[:, 0]
jump = after[1] / before[1]
jump_formula = 1 + before[0] * (1 - np.exp(-k1 * pause)) / before[1]
assert abs(jump - jump_formula) < 1e-7 and abs(after[2] - before[2]) < 1e-12

# Linear terms from initially bare dimers and direct oxidation
bare0, direct_ratio = 0.01, 1e-3
direct = direct_ratio * k2
t = 1.0
mixed = evolve([t], start=(1 - bare0, bare0, 0), direct=direct)[2, 0]
assert abs(mixed / ((k2 * bare0 + direct) * t + k1 * k2 * t**2 / 2) - 1) < 0.01
defective = evolve([10.0], start=(1 - bare0, bare0, 0))
slope_clean = 10 * k2 * reference[1, 0] / reference[2, 0]
slope_defective = 10 * k2 * defective[1, 0] / defective[2, 0]
assert slope_clean > 1.95 and slope_defective < 1.6

# Hydrogen lost during heating before oxygen is admitted
heating = 10.0                                  # K/s
ramp_integral = quad(removal_rate, 300, temperature, epsabs=1e-13,
                     epsrel=1e-10, points=[600, 650])[0] / heating
thermal_ratio = kb_ev * temperature / barrier_ev
ramp_formula = k1 * temperature * thermal_ratio / heating * (1 - 2*thermal_ratio)
assert abs(ramp_integral / ramp_formula - 1) < 0.01
ramp_loss = 1 - np.exp(-ramp_integral)

# Size of neglected effects at the inflection of the ideal curve
sio_barrier, sio_prefactor = 3.0, 1e16
sio_rate = sio_prefactor * np.exp(-sio_barrier / (kb_ev * temperature))
extra_ratio = 0.1
cases = {
    "1% initially bare dimers": dict(start=(1 - bare0, bare0, 0)),
    "direct oxidation, 0.001 k2": dict(direct=direct),
    "SiO loss": dict(loss=sio_rate),
    "further uptake, 0.1 k2": dict(extra=extra_ratio * k2),
    "oxide feedback g=1": dict(feedback=1.0),
    "temperature +5 K": dict(removal=removal_rate(temperature + 5)),
}
shifts = {}
for name, options in cases.items():
    state = evolve([t_star], **options)[:, 0]
    shifts[name] = state[2] + state[3] - theta_star


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Sample temperature", temperature, "K")
show("O2 gas temperature", gas_temperature, "K")
show("O2 pressure", pressure_torr, "Torr")
show("H2 desorption barrier (rough)", barrier_ev, "eV")
show("H2 desorption prefactor (rough)", prefactor, "1/s")
show("O2 sticking probability (rough)", sticking)
show("Lattice constant (rough)", lattice_nm, "nm")
show("Dimer density", 1e-4 / dimer_area, "1/cm^2")
show("O2 flux", flux * 1e-4, "1/(cm^2 s)")
show("Hydrogen removal rate k1", k1, "1/s")
show("Oxidation rate k2", k2, "1/s")
show("Onset coefficient k1*k2/2", k1 * k2 / 2, "1/s^2")
for i in range(4):
    print(f"t = {times[i]:.0f} s: theta = {reference[2, i]:.4e}, "
          f"k1*k2*t^2/2 = {quadratic[i]:.4e}, lower bound = {lower[i]:.4e}")
show("Inflection time", t_star, "s", ".1f")
show("Inflection time", t_star / 60, "min", ".2f")
show("Inflection coverage", theta_star, "", ".4f")
show("Maximum uptake rate", rate_star, "1/s")
show("Tangent lag time", lag, "s", ".1f")
show("Two-step inflection limit 1-2/e", bound, "", ".4f")
show("Three-step inflection coverage, equal rates", three_step, "", ".3f")
show("Island-growth inflection coverage", island_inflection, "", ".3f")
show("SiO2 density used (rough)", oxide_density, "g/cm^3")
show("Equivalent oxide at theta=1", full_thickness_nm, "nm", ".3f")
show("Equivalent oxide at inflection", theta_star * full_thickness_nm, "nm", ".3f")
show("Autocatalytic fit k0", k0_fit / 1000, "1/s")
show("Autocatalytic fit k", k_fit / 1000, "1/s")
show("Autocatalytic fit inflection coverage", auto_inflection, "", ".3f")
show("Autocatalytic fit rms error in theta, 0-5000 s", rms_auto, "", ".4f")
show("Autocatalytic fit largest error in theta", max_auto, "", ".4f")
show("Single-exponential fit rms error in theta", rms_single, "", ".4f")
print(f"O2 stopped at {stop_time:.0f} s for {pause:.0f} s: "
      f"H = {before[0]:.4f}, B = {before[1]:.4f} -> {after[1]:.4f}")
show("Uptake rate after/before interruption", jump, "", ".3f")
for g in (0.0, 1.0):
    print(f"g = {g:.0f}: half-time of remaining dimers {half_time[g, 0.0]:.1f} s; "
          f"with {seed:.1f} pre-oxidised {half_time[g, seed]:.1f} s")
show("Log-log slope at 10 s, no bare dimers", slope_clean, "", ".3f")
show("Log-log slope at 10 s, 1% bare dimers", slope_defective, "", ".3f")
show("Linear/quadratic crossover, 1% bare", 2 * bare0 / k1, "s", ".1f")
show("Linear/quadratic crossover, direct oxidation", 2*direct/(k1*k2), "s", ".2f")
show("Bare fraction from heating at 10 K/s, O2 off", ramp_loss, "", ".5f")
print(f"SiO loss inputs (rough): {sio_barrier:.1f} eV, {sio_prefactor:.0e} 1/s; "
      f"rate {sio_rate:.2e} 1/s")
for name, shift in shifts.items():
    print(f"Oxygen shift at inflection, {name}: {shift:+.5f} first layers")
print("success")
```

It prints:

```
Sample temperature: 700 K
O2 gas temperature: 300 K
O2 pressure: 1e-07 Torr
H2 desorption barrier (rough): 2.5 eV
H2 desorption prefactor (rough): 1e+15 1/s
O2 sticking probability (rough): 0.02
Lattice constant (rough): 0.543 nm
Dimer density: 3.392e+14 1/cm^2
O2 flux: 3.585e+13 1/(cm^2 s)
Hydrogen removal rate k1: 0.001002 1/s
Oxidation rate k2: 0.002114 1/s
Onset coefficient k1*k2/2: 1.059e-06 1/s^2
t = 10 s: theta = 1.0481e-04, k1*k2*t^2/2 = 1.0591e-04, lower bound = 1.0481e-04
t = 100 s: theta = 9.5546e-03, k1*k2*t^2/2 = 1.0591e-02, lower bound = 9.4905e-03
t = 300 s: theta = 7.0382e-02, k1*k2*t^2/2 = 9.5315e-02, lower bound = 6.5614e-02
t = 700 s: theta = 2.6242e-01, k1*k2*t^2/2 = 5.1893e-01, lower bound = 1.4163e-01
Inflection time: 671.4 s
Inflection time: 11.19 min
Inflection coverage: 0.2478
Maximum uptake rate: 0.0005113 1/s
Tangent lag time: 186.8 s
Two-step inflection limit 1-2/e: 0.2642
Three-step inflection coverage, equal rates: 0.323
Island-growth inflection coverage: 0.393
SiO2 density used (rough): 2.2 g/cm^3
Equivalent oxide at theta=1: 0.154 nm
Equivalent oxide at inflection: 0.038 nm
Autocatalytic fit k0: 0.0003392 1/s
Autocatalytic fit k: 0.0009059 1/s
Autocatalytic fit inflection coverage: 0.313
Autocatalytic fit rms error in theta, 0-5000 s: 0.0144
Autocatalytic fit largest error in theta: 0.0395
Single-exponential fit rms error in theta: 0.0547
O2 stopped at 300 s for 300 s: H = 0.7404, B = 0.1892 -> 0.3814
Uptake rate after/before interruption: 2.016
g = 0: half-time of remaining dimers 1199.9 s; with 0.2 pre-oxidised 1199.9 s
g = 1: half-time of remaining dimers 1112.5 s; with 0.2 pre-oxidised 1025.3 s
Log-log slope at 10 s, no bare dimers: 1.990
Log-log slope at 10 s, 1% bare dimers: 1.321
Linear/quadratic crossover, 1% bare: 20.0 s
Linear/quadratic crossover, direct oxidation: 2.00 s
Bare fraction from heating at 10 K/s, O2 off: 0.00161
SiO loss inputs (rough): 3.0 eV, 1e+16 1/s; rate 2.52e-06 1/s
Oxygen shift at inflection, 1% initially bare dimers: +0.00510 first layers
Oxygen shift at inflection, direct oxidation, 0.001 k2: +0.00092 first layers
Oxygen shift at inflection, SiO loss: -0.00012 first layers
Oxygen shift at inflection, further uptake, 0.1 k2: +0.01331 first layers
Oxygen shift at inflection, oxide feedback g=1: +0.01124 first layers
Oxygen shift at inflection, temperature +5 K: +0.06084 first layers
success
```
